# Why a trace of dopant lowers a regular solution's free energy: a program that tests the result

```python
"""
Result under test: in a regular solution at T > 0 a small enough dopant
fraction always lowers the free energy below that of the separate pure phases.
  g(x)/kT = w x(1-x) + x ln x + (1-x) ln(1-x),   w = Omega/kT
x: dopant fraction of sites; Omega: mixing energy parameter (eV per site),
equal to the cost of one isolated dopant; N: number of sites; n: dopant atoms.
x_b: fraction at the minimum of g; x_0: fraction where g returns to zero.
Example: Si on Hf sites of a thin HfO2 gate film, with round model parameters.
"""
from itertools import combinations
from math import comb, exp, lgamma, log
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy.constants import physical_constants, e as charge, N_A
from scipy.optimize import brentq, minimize_scalar

K_B = physical_constants["Boltzmann constant in eV/K"][0]
mp.dps = 120


def free_energy(x, w):
    """Mixing free energy per site in units of kT."""
    if isinstance(x, mpf):
        return w*x*(1 - x) + x*mp.log(x) + (1 - x)*mp.log(1 - x)
    return w*x*(1 - x) + x*np.log(x) + (1 - x)*np.log1p(-x)


def slope(x, w):
    return w*(1 - 2*x) + np.log(x/(1 - x))


def zero_crossing(w):
    """Fraction below 1/2 where g = 0 (exists for w > 4 ln 2)."""
    return exp(brentq(lambda u: free_energy(exp(u), w), -w, log(0.5)))


def minimum(w):
    """Dilute minimum of g, found by direct minimisation."""
    found = minimize_scalar(lambda u: free_energy(exp(u), w),
                            bounds=(-w - 4, -w + 2), method="bounded",
                            options={"xatol": 1e-10})
    return exp(found.x), found.fun


# ---- example parameters -------------------------------------------------
omega = 0.6                       # eV per dopant, assumed
T_dep, T_ann = 573.0, 1273.0      # K
kT_dep, kT_ann = K_B*T_dep, K_B*T_ann
w_dep, w_ann = omega/kT_dep, omega/kT_ann
site_density = 29.0               # Hf sites per nm^3, rough
length, width, thickness = 20.0, 20.0, 2.0   # nm
n_sites = round(site_density*length*width*thickness)

# ---- energy and free energy by listing every arrangement ----------------
side, z_sq = 4, 4
N_small = side*side
e_AA, e_BB, e_AB = -1.00, -0.70, -0.70      # eV per bond
omega_bonds = z_sq*(e_AB - (e_AA + e_BB)/2)
bonds = []
for i in range(side):
    for j in range(side):
        here = i*side + j
        bonds.append((here, ((i + 1) % side)*side + j))
        bonds.append((here, i*side + (j + 1) % side))
for n in range(1, 5):
    energies, touching = [], []
    for chosen in combinations(range(N_small), n):
        occupied = set(chosen)
        total, pairs = 0.0, 0
        for a, b in bonds:
            count = (a in occupied) + (b in occupied)
            total += (e_AA, e_AB, e_BB)[count]
            pairs += count == 2
        pure = z_sq/2*((N_small - n)*e_AA + n*e_BB)
        energies.append(total - pure)
        touching.append(pairs)
    energies, touching = np.array(energies), np.array(touching)
    mean_formula = omega_bonds*n*(N_small - n)/(N_small - 1)
    assert abs(energies.mean() - mean_formula) < 1e-10
    weights = np.exp(-energies/kT_ann)
    F_exact = -kT_ann*log(weights.sum())
    F_random = mean_formula - kT_ann*log(comb(N_small, n))
    assert F_exact <= F_random + 1e-10      # correlations only lower F
    if n == 1:
        assert abs(F_exact - (omega_bonds - kT_ann*log(N_small))) < 1e-10
    if n == 2:   # attraction of neighbouring dopants: 2 Omega / z
        assert F_exact < F_random - 1e-4
        boost = exp(2*omega_bonds/(z_sq*kT_ann))
        p_exact = weights[touching == 1].sum()/weights.sum()
        p_formula = z_sq*boost/(z_sq*boost + N_small - 1 - z_sq)
        assert abs(p_exact - p_formula) < 1e-10

# ---- ideal entropy from the count of arrangements -----------------------
N_big = 10**8
for x in (1e-3, 1e-2, 0.3):
    n = round(x*N_big)
    counted = (lgamma(N_big + 1) - lgamma(n + 1) - lgamma(N_big - n + 1))/N_big
    assert abs(counted/(-free_energy(x, 0.0)) - 1) < 1e-4

# ---- slope and its divergence -------------------------------------------
for x in (1e-6, 1e-4, 1e-2, 0.2):
    step = 1e-4*x
    numeric = (free_energy(x + step, w_ann)
               - free_energy(x - step, w_ann))/(2*step)
    assert abs(numeric - slope(x, w_ann)) < 1e-6
X = sp.symbols("x", positive=True)
for w_test in (5, 50, 1000):
    g_sym = w_test*X*(1 - X) + X*sp.log(X) + (1 - X)*sp.log(1 - X)
    assert sp.limit(sp.expand(sp.diff(g_sym, X)), X, 0, "+") == -sp.oo

# ---- guaranteed window x <= exp(1-w), even for huge mixing energies -----
for w_test in (1.5, 3, 5, 10, 30, 100):
    edge = mp.exp(1 - mpf(w_test))
    for part in (1, 0.5, 0.1, 1e-3, 1e-8):
        assert free_energy(edge*mpf(part), mpf(w_test)) < 0

# ---- threshold 4 ln 2 and single crossing -------------------------------
grid = np.logspace(-6, np.log10(0.5), 2001)
h = -free_energy(grid, 0.0)/(grid*(1 - grid))
assert np.all(np.diff(h) < 0)
assert abs(h.min() - 4*log(2)) < 1e-8
assert np.all(free_energy(grid, 2.7) < 0)
assert np.sum(np.diff(np.sign(free_energy(grid, w_ann))) != 0) == 1

# ---- an energy with infinite initial slope defeats the claim ------------
root_energy = 0.1                 # eV, multiplies sqrt(x)
tiny = np.logspace(-12, -2, 200)
assert np.all(root_energy/kT_ann*np.sqrt(tiny) + free_energy(tiny, 0.0) > 0)

# ---- minimum, crossing and their dilute forms ---------------------------
results = {}
for T, kT, w, tol in ((T_dep, kT_dep, w_dep, 1e-3),
                      (T_ann, kT_ann, w_ann, 0.08)):
    x_b, g_min = minimum(w)
    x_0 = zero_crossing(w)
    x_root = exp(brentq(lambda u: slope(exp(u), w), -w - 3, log(0.1)))
    assert abs(x_b/x_root - 1) < 1e-4
    assert abs(x_b/exp(-w) - 1) < tol
    assert abs(x_0/exp(1 - w) - 1) < tol
    assert abs(g_min/(-x_b) - 1) < tol
    assert x_0 > exp(1 - w)
    results[T] = (x_b, x_0, g_min*kT)

# ---- one gate exchanging dopant with the pure dopant phase --------------
open_gate = {}
for T, kT, w in ((T_dep, kT_dep, w_dep), (T_ann, kT_ann, w_ann)):
    numbers = np.arange(0, 400)
    logs = np.array([lgamma(n_sites + 1) - lgamma(n + 1)
                     - lgamma(n_sites - n + 1) - n*w for n in numbers])
    top = logs.max()
    terms = np.exp(logs - top)
    grand = -(top + log(terms.sum()))
    mean_n = (numbers*terms).sum()/terms.sum()
    assert abs(grand/(-n_sites*np.log1p(exp(-w))) - 1) < 1e-6
    assert abs(mean_n/(n_sites/(exp(w) + 1)) - 1) < 1e-6
    assert grand < 0
    open_gate[T] = (mean_n, grand*kT)

one_dep = omega - kT_dep*log(n_sites)
one_ann = omega - kT_ann*log(n_sites)
assert one_dep > 0 > one_ann
assert n_sites < exp(w_dep) and n_sites > exp(w_ann)

# ---- neglected effects --------------------------------------------------
G_compound = -0.1                 # eV per HfSiO4 from the oxides, assumed
d = G_compound/kT_ann
x_comp = brentq(lambda x: free_energy(x, w_ann)
                + (0.5 - x)*slope(x, w_ann) - d/2, 1e-5, 0.02, xtol=1e-14)
assert abs(x_comp/exp(-w_ann + d) - 1) < 0.05
z_fcc = 12                        # neighbouring cation sites
x_b_ann = results[T_ann][0]
near_random = z_fcc*x_b_ann
near_boosted = near_random*exp(2*omega/(z_fcc*kT_ann))
face_gain, layer = 0.2, 0.3       # eV and nm, assumed
face_part = 2*layer/thickness
one_face = omega - kT_dep*log(n_sites*(1 - face_part
                                       + face_part*exp(face_gain/kT_dep)))
barrier, attempt = 3.0, 1e13      # eV and 1/s, assumed
jumps_dep = 3600*attempt*exp(-barrier/kT_dep)
jumps_ann = 1*attempt*exp(-barrier/kT_ann)

# ---- printed numbers ----------------------------------------------------
print(f"Omega = {omega:.2f} eV = {omega*charge*N_A/1000:.1f} kJ/mol")
print(f"threshold Omega/kT = 4 ln 2 = {h.min():.4f}")
for T, kT, w in ((T_dep, kT_dep, w_dep), (T_ann, kT_ann, w_ann)):
    x_b, x_0, depth = results[T]
    print(f"T = {T:.0f} K: kT = {kT:.5f} eV, Omega/kT = {w:.3f}")
    print(f"  exp(-w) = {exp(-w):.3e}, exp(1-w) = {exp(1-w):.3e}")
    print(f"  minimum x_b = {x_b:.3e}, crossing x_0 = {x_0:.3e}")
    print(f"  depth g(x_b) = {depth*1000:.3e} meV per site")
    print(f"  sites needed for one atom to pay = {exp(w):.3e}")
print(f"At {T_ann:.0f} K, meV per site: energy, -T*entropy, total")
for x in (1e-4, 1e-3, 1e-2, 3e-2):
    en = 1000*omega*x*(1 - x)
    ent = 1000*kT_ann*free_energy(x, 0.0)
    print(f"  x = {x:.0e}: {en:.4f}, {ent:.4f}, {en + ent:.4f}")
print(f"At {T_ann:.0f} K, slopes in eV: energy, entropy part, total")
for x in (1e-1, 1e-2, 1e-3, 1e-4, 1e-6):
    s_en, s_ent = omega*(1 - 2*x), kT_ann*slope(x, 0.0)
    print(f"  x = {x:.0e}: {s_en:.4f}, {s_ent:.4f}, {s_en + s_ent:.4f}")
print(f"entropy slope per decade of x = {kT_ann*log(10):.4f} eV")
for big in (1.0, 2.0):
    w = big/kT_ann
    x_0 = zero_crossing(w)
    assert x_0 > exp(1 - w)
    print(f"Omega = {big:.1f} eV, {T_ann:.0f} K: x_0 = {x_0:.3e}, "
          f"sites needed = {exp(w):.2e}")
print(f"gate {length:.0f} x {width:.0f} x {thickness:.0f} nm, "
      f"{site_density:.0f} sites/nm3: N = {n_sites}")
print(f"one atom in gate, {T_dep:.0f} K: {one_dep:+.3f} eV")
print(f"one atom in gate, {T_ann:.0f} K: {one_ann:+.3f} eV")
for T in (T_dep, T_ann):
    print(f"open gate, {T:.0f} K: mean atoms = {open_gate[T][0]:.3f}, "
          f"grand potential = {open_gate[T][1]:.4f} eV")
print(f"HfSiO4 at {G_compound:.1f} eV (assumed): x limit, "
      f"{T_ann:.0f} K = {x_comp:.3e}")
print(f"vibrational entropy of 1 k: x_b times {exp(1.0):.2f}")
print(f"dopant neighbours at x_b, {T_ann:.0f} K: random {near_random:.3f}, "
      f"with attraction {near_boosted:.3f}")
print(f"face sites: share {face_part:.2f}, cheaper by {face_gain:.1f} eV")
print(f"  one atom in gate, {T_dep:.0f} K, with faces: {one_face:+.3f} eV")
print(f"hopping barrier {barrier:.1f} eV, attempts {attempt:.0e} /s (assumed)")
print(f"  jumps in 1 h at {T_dep:.0f} K = {jumps_dep:.1e}")
print(f"  jumps in 1 s at {T_ann:.0f} K = {jumps_ann:.1f}")
print(f"sqrt(x) energy, {root_energy:.1f} eV prefactor, x = 1e-6: total = "
      f"{1000*(root_energy*1e-3 + kT_ann*free_energy(1e-6, 0.0)):+.4f} meV")
print("every check passed")
```

Running it gives:

```
Omega = 0.60 eV = 57.9 kJ/mol
threshold Omega/kT = 4 ln 2 = 2.7726
T = 573 K: kT = 0.04938 eV, Omega/kT = 12.151
  exp(-w) = 5.281e-06, exp(1-w) = 1.436e-05
  minimum x_b = 5.282e-06, crossing x_0 = 1.436e-05
  depth g(x_b) = -2.608e-04 meV per site
  sites needed for one atom to pay = 1.893e+05
T = 1273 K: kT = 0.10970 eV, Omega/kT = 5.470
  exp(-w) = 4.213e-03, exp(1-w) = 1.145e-02
  minimum x_b = 4.402e-03, crossing x_0 = 1.217e-02
  depth g(x_b) = -4.723e-01 meV per site
  sites needed for one atom to pay = 2.373e+02
At 1273 K, meV per site: energy, -T*entropy, total
  x = 1e-04: 0.0600, -0.1120, -0.0520
  x = 1e-03: 0.5994, -0.8674, -0.2680
  x = 1e-02: 5.9400, -6.1433, -0.2033
  x = 3e-02: 17.4600, -14.7810, 2.6790
At 1273 K, slopes in eV: energy, entropy part, total
  x = 1e-01: 0.4800, -0.2410, 0.2390
  x = 1e-02: 0.5880, -0.5041, 0.0839
  x = 1e-03: 0.5988, -0.7577, -0.1589
  x = 1e-04: 0.5999, -1.0104, -0.4105
  x = 1e-06: 0.6000, -1.5155, -0.9155
entropy slope per decade of x = 0.2526 eV
Omega = 1.0 eV, 1273 K: x_0 = 2.995e-04, sites needed = 9.10e+03
Omega = 2.0 eV, 1273 K: x_0 = 3.284e-08, sites needed = 8.28e+07
gate 20 x 20 x 2 nm, 29 sites/nm3: N = 23200
one atom in gate, 573 K: +0.104 eV
one atom in gate, 1273 K: -0.503 eV
open gate, 573 K: mean atoms = 0.123, grand potential = -0.0061 eV
open gate, 1273 K: mean atoms = 97.336, grand potential = -10.7001 eV
HfSiO4 at -0.1 eV (assumed): x limit, 1273 K = 1.728e-03
vibrational entropy of 1 k: x_b times 2.72
dopant neighbours at x_b, 1273 K: random 0.053, with attraction 0.131
face sites: share 0.30, cheaper by 0.2 eV
  one atom in gate, 573 K, with faces: -0.039 eV
hopping barrier 3.0 eV, attempts 1e+13 /s (assumed)
  jumps in 1 h at 573 K = 1.5e-10
  jumps in 1 s at 1273 K = 13.3
sqrt(x) energy, 0.1 eV prefactor, x = 1e-6: total = +0.0984 meV
every check passed
```
